# Why the resonant phase time is twice the decay lifetime: a program that tests the result

```python
"""Result under test: for a narrow isolated resonance of a symmetric double
barrier the transmission phase time is 2*hbar/G, while the undriven well
decays with lifetime hbar/G.  G: full width at half maximum of T(E).
Phase time: hbar * d(arg t)/dE, with t taken from outer face to outer face.
Dwell time: probability stored between the outer faces / incident flux.
Energies in eV, lengths in nm, times in ps, masses in electron masses.
A layer is (thickness, potential, mass)."""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfcx

HBAR = const.hbar / const.e * 1e12                        # eV ps
KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e18    # eV nm^2
WELL, BARRIER, HEIGHT = 5.0, 4.0, 0.25
M_WELL, M_BARRIER = 0.067, 0.090


def structure(left=BARRIER, right=BARRIER, m_well=M_WELL):
    return [(left, HEIGHT, M_BARRIER), (WELL, 0.0, m_well),
            (right, HEIGHT, M_BARRIER)]


def scatter(energy, layers, v_right=0.0, m_lead=M_WELL):
    """Return t, r and the ratio of outer velocities (right / left)."""
    energy = np.asarray(energy, dtype=complex)
    a, b = np.ones_like(energy), np.zeros_like(energy)
    c, d = np.zeros_like(energy), np.ones_like(energy)
    for width, potential, mass in layers:
        k = np.sqrt(mass * (energy - potential) / KIN)
        cosine, sine = np.cos(k * width), np.sin(k * width)
        up, down = mass * sine / k, -k * sine / mass
        a, b, c, d = (cosine * a + up * c, cosine * b + up * d,
                      down * a + cosine * c, down * b + cosine * d)
    q_left = np.sqrt(m_lead * energy / KIN) / m_lead
    q_right = np.sqrt(m_lead * (energy - v_right) / KIN) / m_lead
    t = 2 / (d + a * q_right / q_left - 1j * q_right * b + 1j * c / q_left)
    r = t * (d - 1j * q_right * b) - 1
    return t, r, q_right / q_left


def transmission(energy, layers, **leads):
    t, _, ratio = scatter(energy, layers, **leads)
    return np.abs(t)**2 * ratio.real


def resonance(layers, **leads):
    """Return the energy of the transmission peak and the complex pole."""
    grid = np.linspace(0.01, 0.15, 14001)
    top = grid[np.argmax(transmission(grid, layers, **leads))]
    step = grid[1] - grid[0]
    found = minimize_scalar(
        lambda e: -float(transmission(e, layers, **leads)),
        bounds=(top - 2 * step, top + 2 * step), method="bounded",
        options={"xatol": 1e-12})

    def inverse_t(e):
        return 1 / complex(scatter(e, layers, **leads)[0])

    pole, h = complex(found.x), 1e-7
    for _ in range(25):
        slope = (inverse_t(pole + h) - inverse_t(pole - h)) / (2 * h)
        pole -= inverse_t(pole) / slope
    return found.x, pole


def phase_time(energy, layers, step, **leads):
    plus = complex(scatter(energy + step, layers, **leads)[0])
    minus = complex(scatter(energy - step, layers, **leads)[0])
    return HBAR * np.angle(plus / minus) / (2 * step)


NODES, WEIGHTS = np.polynomial.legendre.leggauss(40)


def stored_probability(energy, layers, psi, slope):
    """Integrate |psi|^2; slope is psi'/mass.  Also return the final psi."""
    total = 0.0
    for width, potential, mass in layers:
        k = np.sqrt(complex(mass * (energy - potential) / KIN))
        x = 0.5 * width * (NODES + 1)
        values = psi * np.cos(k * x) + slope * mass / k * np.sin(k * x)
        total += 0.5 * width * np.sum(WEIGHTS * np.abs(values)**2)
        cosine, sine = np.cos(k * width), np.sin(k * width)
        psi, slope = (psi * cosine + slope * mass / k * sine,
                      slope * cosine - psi * k / mass * sine)
    return total, psi


def dwell_time(energy, layers):
    r = complex(scatter(energy, layers)[1])
    q = np.sqrt(M_WELL * energy / KIN) / M_WELL
    number, _ = stored_probability(energy, layers, 1 + r, 1j * q * (1 - r))
    return HBAR * number / (2 * KIN * q)


def partial_widths(pole, layers):
    """hbar * outward flux / stored probability of the decaying state."""
    q = np.sqrt(M_WELL * pole / KIN) / M_WELL
    number, psi_end = stored_probability(pole, layers, 1.0, -1j * q)
    left = 2 * KIN * q.real / number
    return left, left * abs(psi_end)**2


def released_lifetime(dx, dt, e_ref, time_unit):
    """Release an even state in the well; fit the decay of its probability.
    e_ref only removes a common phase; time_unit only sets the duration."""
    n = int(round(1000 / dx))
    x = (np.arange(n) + 0.5) * dx
    inside = (x > WELL / 2) & (x < WELL / 2 + BARRIER)
    mass = np.where(inside, M_BARRIER, M_WELL)
    link = KIN / (0.5 * (mass[1:] + mass[:-1])) / dx**2
    diagonal = np.where(inside, HEIGHT, 0.0) - e_ref
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[-1] += KIN / mass[-1] / dx**2
    factor = 0.5j * dt / HBAR
    band = np.zeros((3, n), dtype=complex)
    band[0, 1:] = -factor * link
    band[1] = 1 + factor * diagonal
    band[2, :-1] = -factor * link
    psi = np.where(x < 4, np.cos(np.pi * x / 8), 0).astype(complex)
    region = x < WELL / 2 + BARRIER
    times, probability = [], []
    for i in range(1, int(2.5 * time_unit / dt) + 1):
        psi = 2 * solve_banded((1, 1), band, psi) - psi
        times.append(i * dt)
        probability.append(np.sum(np.abs(psi[region])**2))
    times, probability = np.array(times), np.array(probability)
    late = times > 0.7 * time_unit
    return -1 / np.polyfit(times[late], np.log(probability[late]), 1)[0]


def close(value, target, tolerance):
    return abs(value / target - 1) < tolerance


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# Resonance, width and decay
device = structure()
e_peak, pole = resonance(device)
width = -2 * pole.imag
half = float(transmission(e_peak, device)) / 2
edges = [brentq(lambda e: float(transmission(e, device)) - half,
                *sorted((e_peak, e_peak + sign * 3 * width)))
         for sign in (-1, 1)]
fwhm = edges[1] - edges[0]
assert close(fwhm, width, 0.01)
assert close(2 * half, 1.0, 1e-8)
g_left, g_right = partial_widths(pole, device)
assert close(g_left + g_right, width, 1e-6)
assert close(g_left, g_right, 1e-6)
lifetime = HBAR / width
life_coarse = released_lifetime(0.25, 0.004, e_peak, lifetime)
life_fine = released_lifetime(0.125, 0.002, e_peak, lifetime)
assert close(life_fine, lifetime, 0.01)
assert close(life_coarse, life_fine, 0.02)

# Phase time, stored probability and their ratio to the lifetime
tau = phase_time(e_peak, device, 1e-3 * width)
dwell = dwell_time(e_peak, device)
assert close(tau, dwell, 1e-4)
assert close(tau, 2 * lifetime, 0.02)
assert close(tau / life_fine, 2.0, 0.03)

print("GaAs/AlGaAs-like model, rough typical parameters")
show("Well width", WELL, "nm")
show("Width of each barrier", BARRIER, "nm")
show("Barrier height", HEIGHT, "eV")
show("Well and lead mass", M_WELL, "m_e")
show("Barrier mass", M_BARRIER, "m_e")
show("Resonance energy E0", 1e3 * e_peak, "meV")
show("Full width G from the pole", 1e3 * width, "meV")
show("Full width at half maximum of T", 1e3 * fwhm, "meV")
show("Leakage width of each side", 1e3 * g_left, "meV")
show("Lifetime hbar/G", lifetime, "ps")
show("Lifetime from time evolution", life_fine, "ps")
show("Its shift on halving both steps",
     100 * (life_fine / life_coarse - 1), "%", 2)
show("2 hbar/G", 2 * lifetime, "ps")
show("Phase time on resonance", tau, "ps", 5)
show("Dwell time on resonance", dwell, "ps", 5)
show("Phase time / evolved lifetime", tau / life_fine)

# Back leakage is the total reflection minus the first-barrier reflection
for detuning in (0.0, 0.5, 1.0):
    e = e_peak + detuning * width
    r_total = complex(scatter(e, device)[1])
    r_first = complex(scatter(e, device[:1])[1])
    leak = abs(r_total - r_first)**2
    expected = dwell_time(e, device) * g_left / HBAR
    assert close(leak, expected, 0.08)
    print(f"Detuning {detuning:.1f} G: back leakage/incident {leak:.3f}, "
          f"N G_L/(hbar j) {expected:.3f}")
    if detuning == 0.0:
        prompt, net = abs(r_first)**2, abs(r_total)**2
        assert net < 1e-8 and prompt > 0.9
show("Prompt reflection of first barrier at E0", prompt)

# Finite background phase time
for thickness in (3.0, 4.0, 5.0):
    layers = structure(thickness, thickness)
    e, p = resonance(layers)
    g = -2 * p.imag
    time = phase_time(e, layers, 1e-3 * g)
    excess = time - 2 * HBAR / g
    rho = np.sqrt(M_WELL * (HEIGHT - e) / (M_BARRIER * e))
    outer = HBAR * rho * HEIGHT / (e * (HEIGHT - e) * (1 + rho**2))
    if thickness > 3.5:
        assert close(excess, outer, 0.10 if thickness < 4.5 else 0.05)
    print(f"Barriers {thickness:.0f} nm: G {1e3 * g:.4f} meV, tau G/hbar "
          f"{time * g / HBAR:.4f}, excess {1e3 * excess:.2f} fs, "
          f"formula {1e3 * outer:.2f} fs")

# Unequal barriers separate phase time from dwell time
unequal = structure(3.6, 4.4)
e, p = resonance(unequal)
g = -2 * p.imag
gl, gr = partial_widths(p, unequal)
time = phase_time(e, unequal, 1e-3 * g)
dwell_left = dwell_time(e, unequal)
dwell_right = dwell_time(e, unequal[::-1])
assert close(time, 2 * HBAR / g, 0.03)
assert close(dwell_left, 4 * HBAR * gl / g**2, 0.03)
assert close(dwell_right, 4 * HBAR * gr / g**2, 0.03)
assert close(float(transmission(e, unequal)), 4 * gl * gr / g**2, 0.03)
print("Unequal barriers 3.6 and 4.4 nm, times in units of hbar/G:")
show("  G_L/G", gl / g)
show("  phase time", time * g / HBAR)
show("  dwell time, incidence from left", dwell_left * g / HBAR)
show("  dwell time, incidence from right", dwell_right * g / HBAR)

# Mean delay of Gaussian packets, from the output as a function of time
for spread in (0.05, 0.5, 5.0):
    s = spread * width
    energies = e_peak + np.linspace(-7 * s, 7 * s, 4096)
    envelope = np.exp(-(energies - e_peak)**2 / (4 * s**2))
    output = np.fft.fft(envelope * scatter(energies, device)[0])
    clock = 2 * np.pi * HBAR * np.fft.fftfreq(4096, energies[1] - energies[0])
    intensity = np.abs(output)**2
    delay = np.sum(clock * intensity) / np.sum(intensity)
    a = 1 / (2 * np.sqrt(2) * spread)
    law = 1 - 2 * a**2 + 2 * a / (np.sqrt(np.pi) * erfcx(a))
    assert close(delay / lifetime, law, 0.04)
    print(f"Packet spread {spread:.2f} G: delay {delay:.4f} ps = "
          f"{delay / lifetime:.3f} hbar/G, formula {law:.3f}")

# Sizes of neglected effects
print("Neglected effects, from rough typical inputs")
gap = 1.42
heavy = M_WELL * (1 + e_peak / gap)
e, p = resonance(structure(m_well=heavy), m_lead=heavy)
print(f"Nonparabolicity in well and leads only (gap {gap} eV): E0 shift {1e3 * (e - e_peak):.2f} "
      f"meV, G changes {100 * (-2 * p.imag / width - 1):.1f} %")
layer = 0.283
_, p = resonance(structure(BARRIER + layer, BARRIER + layer))
print(f"One monolayer ({layer} nm) more per barrier: G changes "
      f"{100 * (-2 * p.imag / width - 1):.1f} %")

bias, slices = 0.05, []
length = WELL + 2 * BARRIER
for x in np.arange(0.125, length, 0.25):
    in_well = BARRIER < x < BARRIER + WELL
    slices.append((0.25, (0.0 if in_well else HEIGHT) - bias * x / length,
                   M_WELL if in_well else M_BARRIER))
e, p = resonance(slices, v_right=-bias)
g = -2 * p.imag
time = phase_time(e, slices, 1e-3 * g, v_right=-bias)
assert close(time, 2 * HBAR / g, 0.03)
print(f"Bias {1e3 * bias:.0f} mV: field {10 * bias / length:.4f} MV/cm, "
      f"E0 {1e3 * e:.2f} meV, G {1e3 * g:.4f} meV")
print(f"  peak T {float(transmission(e, slices, v_right=-bias)):.3f}, "
      f"phase time {time * g / HBAR:.3f} hbar/G")

density, permittivity = 1e11, 12.9
charging = (const.e * density * 1e4 * (BARRIER + WELL / 2) * 1e-9
            / (2 * permittivity * const.epsilon_0))
print(f"Charging by {density:.0e} cm^-2 (permittivity {permittivity}): "
      f"potential energy at a sheet in mid-well {1e3 * charging:.2f} meV")

thermal = const.k * 77 / const.e
energies = np.linspace(e_peak - thermal, e_peak + thermal, 20001)
t = scatter(energies, device)[0]
delays = HBAR * np.gradient(np.unwrap(np.angle(t)), energies)
mean_delay = np.sum(np.abs(t)**2 * delays) / np.sum(np.abs(t)**2)
y = 2 * thermal / width
assert close(mean_delay / lifetime, 1 + y / ((1 + y**2) * np.arctan(y)), 0.04)
print(f"kT at 77 K {1e3 * thermal:.2f} meV; mean delay for flat supply "
      f"within kT of E0: {mean_delay / lifetime:.3f} hbar/G")

for temperature, mobility in ((77, 1e5), (300, 8e3)):
    relaxation = mobility * 1e-4 * M_WELL * const.m_e / const.e * 1e12
    loss = HBAR / relaxation
    lossy = [(d, v - 0.5j * loss, m) for d, v, m in device]
    time = phase_time(e_peak, lossy, 1e-3 * width)
    formula = 2 * HBAR / (width + loss)
    assert close(time, formula, 0.05)
    print(f"Scattering at {temperature} K (mobility {mobility:.0f} cm2/Vs): "
          f"G_s {1e3 * loss:.3f} meV")
    print(f"  phase time {time:.4f} ps, 2 hbar/(G+G_s) {formula:.4f} ps")

print("all assertions hold")
```

Printed output:

```
GaAs/AlGaAs-like model, rough typical parameters
Well width: 5 nm
Width of each barrier: 4 nm
Barrier height: 0.25 eV
Well and lead mass: 0.067 m_e
Barrier mass: 0.09 m_e
Resonance energy E0: 76.16 meV
Full width G from the pole: 1.052 meV
Full width at half maximum of T: 1.052 meV
Leakage width of each side: 0.5258 meV
Lifetime hbar/G: 0.6259 ps
Lifetime from time evolution: 0.6258 ps
Its shift on halving both steps: 0.089 %
2 hbar/G: 1.252 ps
Phase time on resonance: 1.2576 ps
Dwell time on resonance: 1.2576 ps
Phase time / evolved lifetime: 2.01
Detuning 0.0 G: back leakage/incident 0.978, N G_L/(hbar j) 1.005
Detuning 0.5 G: back leakage/incident 0.495, N G_L/(hbar j) 0.498
Detuning 1.0 G: back leakage/incident 0.203, N G_L/(hbar j) 0.201
Prompt reflection of first barrier at E0: 0.9781
Barriers 3 nm: G 3.7915 meV, tau G/hbar 2.0317, excess 5.50 fs, formula 6.01 fs
Barriers 4 nm: G 1.0516 meV, tau G/hbar 2.0092, excess 5.79 fs, formula 6.00 fs
Barriers 5 nm: G 0.2921 meV, tau G/hbar 2.0026, excess 5.91 fs, formula 6.00 fs
Unequal barriers 3.6 and 4.4 nm, times in units of hbar/G:
  G_L/G: 0.7362
  phase time: 2.01
  dwell time, incidence from left: 2.959
  dwell time, incidence from right: 1.062
Packet spread 0.05 G: delay 1.2457 ps = 1.990 hbar/G, formula 1.981
Packet spread 0.50 G: delay 0.9604 ps = 1.534 hbar/G, formula 1.525
Packet spread 5.00 G: delay 0.6784 ps = 1.084 hbar/G, formula 1.076
Neglected effects, from rough typical inputs
Nonparabolicity in well and leads only (gap 1.42 eV): E0 shift -1.10 meV, G changes -5.3 %
One monolayer (0.283 nm) more per barrier: G changes -30.4 %
Bias 50 mV: field 0.0385 MV/cm, E0 50.96 meV, G 1.0930 meV
  peak T 0.869, phase time 2.010 hbar/G
Charging by 1e+11 cm^-2 (permittivity 12.9): potential energy at a sheet in mid-well 4.56 meV
kT at 77 K 6.64 meV; mean delay for flat supply within kT of E0: 1.060 hbar/G
Scattering at 77 K (mobility 100000 cm2/Vs): G_s 0.173 meV
  phase time 1.0805 ps, 2 hbar/(G+G_s) 1.0752 ps
Scattering at 300 K (mobility 8000 cm2/Vs): G_s 2.160 meV
  phase time 0.4150 ps, 2 hbar/(G+G_s) 0.4099 ps
all assertions hold
```
